# Does a P²Q² Phonon Coupling Select a Ferroelectric Polarization Direction?: verification in Python

```python
"""
Result under test: the coupling gamma*P^2*Q^2 gives opposite linear forces,
-2*gamma*s*P0*Q^2, in ferroelectric domains s=+1 and s=-1. The same pulse
therefore produces mirror-image motion and selects no polarization sign.

P: polarization along z (uC/cm2); Q: infrared coordinate along x (A sqrt(u)).
Energy per cell (meV): U = -a P^2/2 + b P^4/4 + k0 Q^2/2 + gamma P^2 Q^2.
mu: inertia of P; I: cycle mean of Q^2; v: cell volume; Z: charge of Q.
kappa*P*Q^3 is an extra term allowed only when Q has a component along P.
Common part C = (P_plus + P_minus)/2 measures departure from mirror motion.
Time is in ps. Parameters are rough and lie in the regime of PbTiO3.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar

meV = 1e-3 * sc.e
# acceleration in A sqrt(u)/ps^2 per force of 1 meV/(A sqrt(u))
K = meV / (sc.atomic_mass * 1e-20) * 1e-24
P0, depth, f_soft, f_ir = 75.0, 50.0, 4.5, 15.0
gamma, kappa_col, Z = 0.009, 0.3, 0.8
damp, volume_nm3, width, field = 2.0, 0.063, 0.15, 5.0
tilt_deg, temperature = 5.0, 300.0
w_soft, w_ir = 2*np.pi*f_soft, 2*np.pi*f_ir
a, b = 4*depth/P0**2, 4*depth/P0**4
mu = 2*a/w_soft**2
k_ir = w_ir**2/K
k0 = k_ir - 2*gamma*P0**2
# v*E in meV/(uC/cm2) for E = 1 MV/cm
vE = volume_nm3*1e-27*0.01*1e8/meV
# force in meV/A for unit charge e and E = 1 MV/cm
eE = 1e8*1e-10*1e3


def energy(P, Q, kap=0.0):
    return (-a*P**2/2 + b*P**4/4 + k0*Q**2/2
            + gamma*P**2*Q**2 + kap*P*Q**3)


def forces(P, Q, kap):
    FP = a*P - b*P*P*P - 2*gamma*P*Q*Q - kap*Q*Q*Q
    FQ = -k0*Q - 2*gamma*P*P*Q - 3*kap*P*Q*Q
    return FP, FQ


# --- coded forces against finite differences of the energy
for P, Q in [(50., .4), (-61., -.7)]:
    FP, FQ = forces(P, Q, kappa_col)
    h = 1e-4
    nP = -(energy(P+h, Q, kappa_col)-energy(P-h, Q, kappa_col))/(2*h)
    nQ = -(energy(P, Q+h, kappa_col)-energy(P, Q-h, kappa_col))/(2*h)
    assert abs(FP-nP) < 1e-5 and abs(FQ-nQ) < 1e-3

# --- linear force in each domain, from the full energy
lin_force = {}
for s in (1, -1):
    h, q = 1e-3, 0.5
    slope = [(energy(s*P0+h, x)-energy(s*P0-h, x))/(2*h) for x in (q, 0.)]
    lin_force[s] = -(slope[0]-slope[1])/q**2
    assert abs(lin_force[s] + 2*gamma*s*P0) < 1e-5


# --- origin of the coupling: an ion in a cage of six repelling neighbours
def cage(x, z, top=1.0):
    R, rho, A = 2.0, 0.3, 1000.0
    sites = [(R, 0, 0, 1), (-R, 0, 0, 1), (0, R, 0, 1), (0, -R, 0, 1),
             (0, 0, R, top), (0, 0, -R, 1)]
    return sum(c*A*np.exp(-np.sqrt((x-X)**2+Y**2+(z-W)**2)/rho)
               for X, Y, W, c in sites)


hc, z0 = 0.01, 0.05


def xx(z, top=1.0):
    return (cage(hc, z, top)-2*cage(0, z, top)+cage(-hc, z, top))/hc**2


def xxz(z, top=1.0):
    return (xx(z+hc, top)-xx(z-hc, top))/(2*hc)


gamma_cage = (xx(hc)-2*xx(0)+xx(-hc))/hc**2/4
assert abs(xxz(0.)) < 1e-6
assert abs(xxz(z0)+xxz(-z0)) < 1e-6
# higher powers of z0 contribute only about 0.2 per cent
assert abs(xxz(z0)/(4*gamma_cage*z0)-1) < 0.05
broken = xxz(0., 1.1)
assert abs(broken) > 0.1

# --- full motion: columns are sign, field, tilt, kappa, carrier phase
th = np.radians(tilt_deg)
cases = []
for E, t, kap, ph in [(field, 0, 0, 0), (1., 0, 0, 0), (field, th, 0, 0),
                      (1., 0, kappa_col, 0), (.5, 0, kappa_col, 0),
                      (field, 0, kappa_col, 0), (field, 0, kappa_col, np.pi)]:
    cases += [(1, E, t, kap, ph), (-1, E, t, kap, ph)]
n_first = len(cases)
scan = np.arange(10., 41.)
for E in scan:
    cases += [(1, E, 0, 0, 0), (-1, E, 0, 0, 0)]
sign, amp, tilt, kap, phase = np.array(cases, float).T
phase_sign = np.where(phase > 1, -1.0, 1.0)
Ex = amp*np.cos(tilt)*phase_sign
Ez = amp*np.sin(tilt)*phase_sign
dt = 0.001
time = -0.5 + dt*np.arange(5001)


def pulse(t):
    return np.exp(-2*np.log(2)*t*t/width**2)*np.cos(w_ir*t)


def rate(t, y):
    P, Q, dP, dQ = y
    FP, FQ = forces(P, Q, kap)
    g = pulse(t)
    return np.array([dP, dQ, (FP+vE*Ez*g)/mu-damp*dP,
                     K*(FQ+Z*eE*Ex*g)-damp*dQ])


y = np.array([sign*P0, 0*sign, 0*sign, 0*sign])
Pt = np.empty((len(time), len(sign)))
Qt = np.empty_like(Pt)
for i, t in enumerate(time):
    Pt[i], Qt[i] = y[0], y[1]
    k1 = rate(t, y)
    k2 = rate(t+dt/2, y+dt/2*k1)
    k3 = rate(t+dt/2, y+dt/2*k2)
    k4 = rate(t+dt, y+dt*k3)
    y = y + dt/6*(k1+2*k2+2*k3+k4)
common = (Pt[:, 0::2]+Pt[:, 1::2])/2

# mirror motion; the tilted and collinear cases below break this null
assert np.max(abs(common[:, 0])) < 1e-8
i_ext = np.argmax(abs(Pt[:, 0]-P0))
shift_plus, shift_minus = Pt[i_ext, 0]-P0, Pt[i_ext, 1]+P0
assert shift_plus < -0.5 and shift_minus > 0.5
P2_change = 100*(np.mean(Pt[i_ext, :2]**2)/P0**2-1)

# linear response of p to Q^2 at weak field, in both domains
wd = np.sqrt(w_soft**2-damp**2/4)
tau = time-time[0]
green = np.exp(-damp*tau/2)*np.sin(wd*tau)/wd
lin_err = 0.0
for col, s in ((2, 1), (3, -1)):
    p_lin = -2*gamma*s*P0/mu*dt*np.convolve(Qt[:, col]**2, green)[:len(time)]
    err = np.max(abs(Pt[:, col]-s*P0-p_lin))/np.max(abs(p_lin))
    lin_err = max(lin_err, err)
assert lin_err < 0.02

# tilted pump: finite pulse width corrects the steady formula by some per cent
tilt_peak = np.max(abs(common[:, 2]))
tilt_formula = vE*field*np.sin(th)/(mu*(w_ir**2-w_soft**2))
assert abs(tilt_peak/tilt_formula-1) < 0.12

# collinear kappa term: common part is cubic and odd in the field
cubic_ratio = np.sqrt(np.mean(common[:, 3]**2)/np.mean(common[:, 4]**2))
assert abs(cubic_ratio/8-1) < 0.03
col_peak = np.max(abs(common[:, 5]))
assert col_peak > 1e-4
assert np.max(abs(common[:, 5]+common[:, 6])) < 1e-7

# strong fields: passage through P=0 from either side
Ps = Pt[:, n_first:]*sign[n_first:]
crossed = (Ps.min(axis=0) < 0).reshape(-1, 2)
ended = (Ps[-1] < 0).reshape(-1, 2)
assert crossed.any() and np.array_equal(crossed[:, 0], crossed[:, 1])
assert np.array_equal(ended[:, 0], ended[:, 1])
i_cross = int(np.argmax(crossed[:, 0]))
E_cross = scan[i_cross]


def absorbed(col):
    return np.sum(Z*eE*Ex[col]*pulse(time)*np.gradient(Qt[:, col], dt))*dt


W_ex, W_cross = absorbed(0), absorbed(n_first+2*i_cross)
kB = sc.k/meV
heat_ex, heat_cross = W_ex/(15*kB), W_cross/(15*kB)

# --- held mean square I: shifted minima and the two thresholds
I_merge, I_sudden = a/(2*gamma), a/(4*gamma)
I_test = 0.3
for lo, hi in ((1., 100.), (-100., -1.)):
    m = minimize_scalar(lambda P: energy(P, np.sqrt(I_test)),
                        bounds=(lo, hi), method='bounded',
                        options={'xatol': 1e-7})
    assert abs(abs(m.x)-P0*np.sqrt(1-2*gamma*I_test/a)) < 1e-3
P_held = abs(m.x)
for s in (1, -1):
    for factor, expect in ((0.97, False), (1.03, True)):
        I = factor*I_sudden
        sol = solve_ivp(lambda t, u: [u[1], (a*u[0]-b*u[0]**3
                                             - 2*gamma*I*u[0])/mu],
                        (0, 2), [s*P0, 0], rtol=1e-9, atol=1e-8,
                        max_step=0.01)
        assert (np.min(s*sol.y[0]) < 0) == expect

# --- long drive above merging, then release: thermal blocks of many cells
rng = np.random.default_rng(7)
cells, n, bias, step = 50, 2000, 0.3, 0.005
start = np.array([1., -1., 1., -1.])[:, None]
bias_force = vE*bias*np.array([0., 0., 1., 1.])[:, None]
Pb = start*P0*np.ones((4, n))
Vb = np.zeros((4, n))
noise = np.sqrt(2*damp*kB*temperature/(cells*mu)*step)
for j in range(4000):
    t = j*step
    I = 1.5*I_merge*np.clip((15-t)/5, 0, 1)
    F = a*Pb-b*Pb*Pb*Pb-2*gamma*I*Pb+bias_force
    Vb += step*(F/mu-damp*Vb)+noise*rng.standard_normal((4, n))
    Pb += step*Vb
up = np.mean(Pb > 0, axis=1)
# five standard errors of a fair binary outcome
assert np.all(abs(up[:2]-0.5) < 5*0.5/np.sqrt(n))
assert np.all(up[2:] > 0.7)

# --- sizes of neglected effects
f_soft_x = 2.6
Px = vE*field/(mu*(w_ir**2-(2*np.pi*f_soft_x)**2))
hw = sc.h*f_ir*1e12/meV
Q_rms = np.sqrt(hw/(2*k_ir)/np.tanh(hw/(2*kB*temperature)))
gap, mr = 3.4*sc.e, 0.5*sc.m_e


def tunnel_exponent(E):
    return np.pi*np.sqrt(mr)*gap**1.5/(2*sc.hbar*sc.e*E*1e8)


# under-barrier integral of the two-band decay constant
integral = quad(lambda x: np.sqrt(max(0., 1-4*x*x)), -.5, .5)[0]
wkb = 2*np.sqrt(mr*gap)*gap/(sc.hbar*sc.e*field*1e8)*integral
assert abs(wkb/tunnel_exponent(field)-1) < 1e-5

print(f"Input P0 = {P0:.0f} uC/cm2; well depth = {depth:.0f} meV/cell")
print(f"Input soft, infrared frequencies = {f_soft:.1f}, {f_ir:.1f} THz")
print(f"Input gamma = {gamma:.4f} meV/[(uC/cm2)^2 A^2 u]")
print(f"Input Z = {Z:.1f} e/sqrt(u); cell volume = {volume_nm3:.3f} nm3")
print(f"Input damping rate, both modes = {damp:.1f} 1/ps")
print(f"Input peak field = {field:.1f} MV/cm; FWHM = {width:.2f} ps")
print(f"a = {a:.5f} meV/(uC/cm2)^2; b = {b:.4e} meV/(uC/cm2)^4")
print(f"mu = {mu:.4e} meV ps^2/(uC/cm2)^2")
print(f"k0 = {k0:.1f}, in-domain stiffness = {k_ir:.1f} meV/(A^2 u)")
print(f"Infrared frequency at P=0: {np.sqrt(k0*K)/(2*np.pi):.2f} THz")
print(f"Force/Q^2, + domain: {lin_force[1]:.4f} meV/[(uC/cm2) A^2 u]")
print(f"Force/Q^2, - domain: {lin_force[-1]:.4f} meV/[(uC/cm2) A^2 u]")
print(f"Cage: x^2 z^2 coefficient = {gamma_cage:.3f} eV/A^4")
print(f"Cage: d3U/dx2dz at z=+0.05 A: {xxz(z0):.3f} eV/A^3")
print(f"Cage: d3U/dx2dz at z=-0.05 A: {xxz(-z0):.3f} eV/A^3")
print(f"Cage, top ion 10% stronger, z=0: {broken:.3f} eV/A^3")
print(f"Peak |Q| in example = {np.max(abs(Qt[:, 0])):.3f} A sqrt(u)")
print(f"Largest shift at t = {time[i_ext]:.3f} ps after pulse centre")
print(f"Shift of P, + domain: {shift_plus:.3f} uC/cm2")
print(f"Shift of P, - domain: {shift_minus:.3f} uC/cm2")
print(f"Equal mixture: mean P = {common[i_ext, 0]:.3f} uC/cm2")
print(f"Equal mixture: change of mean P^2 = {P2_change:.2f} %")
print(f"Linear-response error at 1 MV/cm = {100*lin_err:.2f} %")
print(f"Held I = {I_test:.1f} A^2 u gives |P| = {P_held:.2f} uC/cm2")
print(f"Minima merge at I = {I_merge:.3f} A^2 u")
print(f"Sudden undamped crossing above I = {I_sudden:.3f} A^2 u")
print(f"Field scan {scan[0]:.0f}-{scan[-1]:.0f} MV/cm, step 1 MV/cm")
print(f"First scanned field with crossing = {E_cross:.0f} MV/cm")
print(f"Scan: {crossed[:, 0].sum()} of {len(scan)} fields cross P=0")
print(f"Scan: {ended[:, 0].sum()} fields have reversed P at {time[-1]:.1f} ps")
print(f"Memory test: {cells} cells/block, {n} blocks, {temperature:.0f} K")
print("Memory test: hold I = 1.5 I_merge 10 ps, ramp 5 ps, settle 5 ps")
print(f"No bias: fraction ending + from +, - = {up[0]:.3f}, {up[1]:.3f}")
print(f"Bias +{bias:.1f} MV/cm: same fractions = {up[2]:.3f}, {up[3]:.3f}")
print(f"Pump tilt {tilt_deg:.0f} deg: peak common part = {tilt_peak:.3f} uC/cm2")
print(f"Pump tilt: steady formula = {tilt_formula:.3f} uC/cm2")
print(f"Collinear kappa = {kappa_col:.1f} meV/[(uC/cm2)(A sqrt(u))^3]")
print(f"Collinear peak common part = {col_peak:.4f} uC/cm2")
print(f"Collinear common part, 1 versus 0.5 MV/cm: ratio {cubic_ratio:.3f}")
print(f"Neglected direct P_x, steady-state amplitude = {Px:.2f} uC/cm2")
print(f"  with transverse soft frequency {f_soft_x:.1f} THz")
print(f"Thermal and zero-point rms Q = {Q_rms:.3f} A sqrt(u)")
print(f"Absorbed energy in example = {W_ex:.1f} meV/cell")
print(f"Heating estimate in example = {heat_ex:.0f} K")
print(f"Absorbed energy at first crossing = {W_cross:.0f} meV/cell")
print(f"Heating estimate at first crossing = {heat_cross:.0f} K")
print(f"Tunnelling: gap {gap/sc.e:.1f} eV, reduced mass {mr/sc.m_e:.1f} m_e")
print(f"Static-field tunnelling exponent in example = {tunnel_exponent(field):.1f}")
print(f"Static-field tunnelling exponent at crossing = {tunnel_exponent(E_cross):.1f}")
print("OK")
```

Printed output:

```
Input P0 = 75 uC/cm2; well depth = 50 meV/cell
Input soft, infrared frequencies = 4.5, 15.0 THz
Input gamma = 0.0090 meV/[(uC/cm2)^2 A^2 u]
Input Z = 0.8 e/sqrt(u); cell volume = 0.063 nm3
Input damping rate, both modes = 2.0 1/ps
Input peak field = 5.0 MV/cm; FWHM = 0.15 ps
a = 0.03556 meV/(uC/cm2)^2; b = 6.3210e-06 meV/(uC/cm2)^4
mu = 8.8951e-05 meV ps^2/(uC/cm2)^2
k0 = 819.4, in-domain stiffness = 920.6 meV/(A^2 u)
Infrared frequency at P=0: 14.15 THz
Force/Q^2, + domain: -1.3500 meV/[(uC/cm2) A^2 u]
Force/Q^2, - domain: 1.3500 meV/[(uC/cm2) A^2 u]
Cage: x^2 z^2 coefficient = -29.668 eV/A^4
Cage: d3U/dx2dz at z=+0.05 A: -5.946 eV/A^3
Cage: d3U/dx2dz at z=-0.05 A: 5.946 eV/A^3
Cage, top ion 10% stronger, z=0: -0.813 eV/A^3
Peak |Q| in example = 0.377 A sqrt(u)
Largest shift at t = 0.165 ps after pulse centre
Shift of P, + domain: -1.666 uC/cm2
Shift of P, - domain: 1.666 uC/cm2
Equal mixture: mean P = 0.000 uC/cm2
Equal mixture: change of mean P^2 = -4.39 %
Linear-response error at 1 MV/cm = 0.10 %
Held I = 0.3 A^2 u gives |P| = 69.07 uC/cm2
Minima merge at I = 1.975 A^2 u
Sudden undamped crossing above I = 0.988 A^2 u
Field scan 10-40 MV/cm, step 1 MV/cm
First scanned field with crossing = 23 MV/cm
Scan: 18 of 31 fields cross P=0
Scan: 10 fields have reversed P at 4.5 ps
Memory test: 50 cells/block, 2000 blocks, 300 K
Memory test: hold I = 1.5 I_merge 10 ps, ramp 5 ps, settle 5 ps
No bias: fraction ending + from +, - = 0.493, 0.503
Bias +0.3 MV/cm: same fractions = 1.000, 1.000
Pump tilt 5 deg: peak common part = 0.252 uC/cm2
Pump tilt: steady formula = 0.238 uC/cm2
Collinear kappa = 0.3 meV/[(uC/cm2)(A sqrt(u))^3]
Collinear peak common part = 0.0120 uC/cm2
Collinear common part, 1 versus 0.5 MV/cm: ratio 8.005
Neglected direct P_x, steady-state amplitude = 2.57 uC/cm2
  with transverse soft frequency 2.6 THz
Thermal and zero-point rms Q = 0.201 A sqrt(u)
Absorbed energy in example = 89.0 meV/cell
Heating estimate in example = 69 K
Absorbed energy at first crossing = 1831 meV/cell
Heating estimate at first crossing = 1417 K
Tunnelling: gap 3.4 eV, reduced mass 0.5 m_e
Static-field tunnelling exponent in example = 50.5
Static-field tunnelling exponent at crossing = 11.0
OK
```
